# Margin comments on the point-to-set length: which unit carries the entropy?

**Conventions.** A cavity of linear size $R$ has volume $R^d$. The liquid outside it is frozen in one equilibrium configuration. The liquid consists of beads, each of volume $a^d$, so the cavity holds $(R/a)^d$ beads. The configurational entropy is $k_B s_b$ per bead, $k_B s_m$ per molecule and $s_V$ per volume, with $s_b$ and $s_m$ pure numbers. A state that does not match the frozen wall costs the free energy $k_BT\,\upsilon\,(R/a)^\theta$, with $0<\theta<d$.

**Model system.** The example is a model molecular glass resist in $d=3$, as a bulk liquid at its glass transition temperature $T_g$. All its parameters are assumed:

- temperature $T_g$ = 360 K
- 3 beads per molecule, with $a$ = 0.5 nm
- configurational entropy 20 J/(K mol) per mole of molecules
- mismatch amplitude $\upsilon$ = 8
- barrier amplitude $\Delta_0$ = 0.1 eV
- microscopic time $\tau_0$ = 1 ps

The exponents are $\theta=\psi=3/2$, where $\psi$ governs the growth of the barrier with size.

## Wrong attempt: do not use

> **Wrong from here to the end of this block.** Dividing the molar entropy by the gas constant gives $s_m$ = 2.41. The entropy gain in the cavity is therefore
> $$k_BT\,s_m\,(R/a)^3 .$$
> Setting it equal to the cost $k_BT\,\upsilon\,(R/a)^{3/2}$ gives
> $$\xi_{\rm wrong}=a\left(\frac{\upsilon}{s_m}\right)^{2/3},$$
> which is 1.11 nm. With the barrier $\Delta_0(\xi_{\rm wrong}/a)^{3/2}$,
> $$\ln\frac{\tau_{\rm wrong}}{\tau_0}=\frac{\Delta_0}{k_BT}\,\frac{\upsilon}{s_m},$$
> which is 10.7, so the relaxation time at $T_g$ is 45.3 ns.

## The symptom

**Comment 1: count what is inside.** A cavity of size $\xi_{\rm wrong}$ holds 11.1 beads, hence 3.69 molecules. Multiplied by $s_m$, this gives an entropy of 8.87 in units of $k_B$. The mismatch cost of the same cavity is 26.6 in units of $k_BT$. The two were supposed to be equal, yet they differ by a factor of 3, the number of beads per molecule.

**Comment 2: rename the units.** Call each pair of molecules one "molecule". The liquid is unchanged and $s_m$ doubles, so the wrong formula shortens the length by the factor $2^{-2/3}$. A physical length cannot depend on this choice of name.

## The faulty line

**Comment 3.** The fault is the entropy gain $k_BT\,s_m(R/a)^3$. The factor $(R/a)^3$ counts beads, while $s_m$ belongs to a molecule. With $n_b$ beads per molecule, the cavity holds $(R/a)^3/n_b$ molecules, and the gain is
$$k_BT\,s_m\,\frac{(R/a)^3}{n_b}=k_BT\,s_b\,(R/a)^3=T s_V R^3,\qquad s_b=\frac{s_m}{n_b},\quad s_V=\frac{k_Bs_b}{a^3}.$$

## The mended derivation

**Comment 4: where the balance comes from.** Let the cavity have $\exp[s_b(R/a)^d]$ other states, all with the same internal free energy as the original one. Relative to the original state, which fits the wall, each has the Boltzmann weight $\exp[-\upsilon(R/a)^\theta]$. The probability of finding the original state is then
$$p(R)=\frac{1}{1+e^{-F(R)/k_BT}},\qquad \frac{F(R)}{k_BT}=\upsilon\left(\frac Ra\right)^{\theta}-s_b\left(\frac Ra\right)^{d}.$$
Since $\theta<d$, $F$ is positive in small cavities and negative in large ones. The wall selects the original state with probability above one half until $F=0$, at
$$\xi=a\left(\frac{\upsilon}{s_b}\right)^{1/(d-\theta)}=\left(\frac{Y}{T s_V}\right)^{1/(d-\theta)},\qquad Y=\frac{k_BT\,\upsilon}{a^\theta}.$$
This $\xi$ is the point-to-set length.

**Comment 5: why not the maximum of $F$?** Setting $dF/dR=0$ gives
$$R^*=a\left(\frac{\theta\,\upsilon}{d\,s_b}\right)^{1/(d-\theta)}<\xi .$$
There $F>0$, so the original state still has probability above one half. The length follows from comparing weights, which requires $F=0$. In the model $R^*$ is 1.46 nm.

**Comment 6: the time needs a further premise.** The balance contains no dynamics. Assume that relaxation proceeds by activated rearrangement of regions of size $\xi$, over a barrier $\Delta_0(\xi/a)^\psi$. The Arrhenius law then gives
$$\ln\frac{\tau}{\tau_0}=\frac{\Delta_0}{k_BT}\left(\frac{\upsilon}{s_b}\right)^{\psi/(d-\theta)} .$$
For $\theta=\psi=d/2$ the exponent is 1, and
$$\ln\frac{\tau}{\tau_0}=\frac{\Delta_0\,\upsilon}{k_B\,T\,s_b}.$$

**Comment 7: the hidden condition in "Adam–Gibbs".** The last line has the Adam–Gibbs form, a constant divided by $Ts_b$, if $\Delta_0$ and $\upsilon$ do not depend on temperature. Then $Y$ is proportional to $T$. If $Y$ were constant instead, $\upsilon=Ya^{d/2}/(k_BT)$ would bring in another $1/T$, and the result would vary as $1/(T^2s_b)$.

**Comment 8: approach to $T_K$.** Take $s_b=s_\infty(1-T_K/T)$ for $T>T_K$, with constant $s_\infty$. Under the conditions of Comment 7,
$$\xi=a\left[\frac{\upsilon\,T}{s_\infty(T-T_K)}\right]^{2/d},\qquad \ln\frac{\tau}{\tau_0}=\frac{\Delta_0\,\upsilon}{k_Bs_\infty\,(T-T_K)} .$$
As $T\to T_K$ the factor $T$ in the bracket tends to the constant $T_K$, so $\xi\sim(T-T_K)^{-2/d}$. The time follows the Vogel–Fulcher–Tammann form.

**Comment 9: counting by molecules is allowed if everything is converted.** A molecule has volume $n_ba^d$ and linear size $a_m=n_b^{1/d}a$. The same mismatch cost, written with $R/a_m$, has the amplitude $\upsilon_m=n_b^{\theta/d}\upsilon$. Then
$$a_m\left(\frac{\upsilon_m}{s_m}\right)^{1/(d-\theta)}=a\left(\frac{\upsilon}{s_b}\right)^{1/(d-\theta)} .$$
The barrier amplitude likewise becomes $n_b^{\psi/d}\Delta_0$. The wrong attempt converted the entropy and left $a$, $\upsilon$ and $\Delta_0$ per bead.

## The size of the error at $T_g$

The entropy per bead is $s_b$ = 0.802. The mended relations and the wrong attempt give:

| Quantity | Wrong | Mended |
|---|---:|---:|
| length (nm) | 1.11 | 2.32 |
| beads in the region | 11.1 | 99.5 |
| $\ln(\tau/\tau_0)$ | 10.7 | 32.2 |
| relaxation time (s) | 4.53 × 10⁻⁸ | 92.8 |

**Comment 10: how the error spreads.** For $d=3$ and $\theta=\psi=3/2$,
$$\frac{\xi}{\xi_{\rm wrong}}=n_b^{2/3},\qquad \frac{\ln(\tau/\tau_0)}{\ln(\tau_{\rm wrong}/\tau_0)}=n_b,\qquad \frac{\tau}{\tau_{\rm wrong}}=\left(\frac{\tau}{\tau_0}\right)^{1-1/n_b}.$$
In the model the length is too short by a factor of 2.08, and the number of beads in the region is too small by a factor of 9.00. The exponential turns the factor $n_b$ in the logarithm into a factor of 2.05 × 10⁹ in the relaxation time.